# Incomplete Ionization and the Blocking Charge of a SiC Junction Termination Extension: test program

```python
"""Blocking charge of an aluminium-doped 4H-SiC junction termination layer.

Result under test: acceptors that are weakly ionized in neutral material are
almost fully ionized where the layer is depleted, so a depleted layer holds
the charge q*(NA-ND)*t, not q*p0*t.
NA, ND: active acceptor and donor densities; t: layer thickness; EA: acceptor
energy above the valence band; p0, f0: hole density and ionized fraction in
neutral material; p1: hole density at which half the acceptors are ionized;
u: potential from neutral p-material in units of kT/q; us: u at the surface.
V is the total band bending. SI units inside, engineering units in print.
Material parameters are rough typical values.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

q, kB, hbar, h, m0 = sc.e, sc.k, sc.hbar, sc.h, sc.m_e
eps = 10.0 * sc.epsilon_0
NA, ND, t = 2e23, 3e21, 0.5e-6
EA, mass_h, gap, Nc = 0.20, 1.0 * m0, 3.26, 1.7e25
E_crit = 2.2e8
T0 = 300.0


class Layer:
    """Neutral-state data and Poisson solution of one doped layer."""

    def __init__(self, T=T0, EA=EA, NA=NA):
        self.T, self.EA, self.NA = T, EA, NA
        self.net = NA - ND
        self.vt = kB * T / q
        self.Nv = 2 * (2 * math.pi * mass_h * kB * T / h**2) ** 1.5
        self.p1 = self.Nv / 4 * math.exp(-EA / self.vt)
        b, c = self.p1 + ND, self.net * self.p1
        self.p0 = 2 * c / (b + math.sqrt(b * b + 4 * c))
        self.a = self.p0 / self.p1
        self.f0 = 1 / (1 + self.a)
        self.L = math.sqrt(eps * self.vt / (q * self.net))
        self.Qfull = q * self.net * t

    def solve(self, us, dense=False):
        """Integrate from the field-free surface to the junction.

        States: u, du/dx, neutral-acceptor sheet, hole sheet (scaled by L, net).
        """
        def rhs(x, y):
            e = math.exp(-y[0])
            f = 1 / (1 + self.a * e)
            charge = -(self.NA * f * self.f0 * self.a + self.p0) \
                * math.expm1(-y[0]) / self.net
            return [y[1], charge, self.NA * self.a * e * f / self.net,
                    self.p0 * e / self.net]
        small = 1e-9 * min(us, 1.0)
        s = solve_ivp(rhs, (0, t / self.L), [us, 0, 0, 0], method="DOP853",
                      rtol=1e-9, atol=[small, small, 1e-9, 1e-9],
                      dense_output=dense)
        assert s.success
        return s

    def charge_and_voltage(self, s):
        Q = q * self.net * self.L * s.y[1, -1]
        return Q, self.vt * s.y[0, -1] + Q**2 / (2 * eps * q * ND)

    def at_voltage(self, V):
        """Surface potential and solution for a given total band bending."""
        def miss(log_us):
            s = self.solve(math.exp(log_us))
            return self.charge_and_voltage(s)[1] - V
        us = math.exp(brentq(miss, -100, math.log(V / self.vt), xtol=1e-10))
        return us, self.solve(us, dense=True)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


ref = Layer()

# Neutral material from explicit states and the Fermi-Dirac hole integral.
def ionized_by_states(EF, T=T0):
    kT = kB * T / q
    weights = [math.exp(-(EA - EF) / kT)] + [1.0] * 4
    return weights[0] / sum(weights)

def holes_by_integral(EF, T=T0):
    kT = kB * T
    dos = (2 * mass_h / hbar**2) ** 1.5 / (2 * math.pi**2)
    val = quad(lambda z: 2 * z * z / (1 + math.exp(z * z + EF * q / kT)),
               0, 8, epsabs=0, epsrel=1e-10)[0]
    return dos * kT**1.5 * val

EF0 = brentq(lambda E: NA * ionized_by_states(E) - ND - holes_by_integral(E),
             0.02, 0.6, xtol=1e-14)
p_fd = holes_by_integral(EF0)
# Boltzmann holes differ from Fermi-Dirac holes by order p0/Nv, about 1e-3.
assert abs(p_fd / ref.p0 - 1) < 1e-3
assert abs(ionized_by_states(EF0) / ref.f0 - 1) < 1e-3
phi99 = ref.vt * math.log(99 * ref.a)
assert abs(ionized_by_states(EF0 + phi99) - 0.99) < 1e-4

# Partly depleted layer.
V_part = 1000.0
us_part, s_part = ref.at_voltage(V_part)
Q_part, V_check = ref.charge_and_voltage(s_part)
assert abs(V_check / V_part - 1) < 1e-6
u_j, du_j = s_part.y[0, -1], s_part.y[1, -1]
offset_num = ref.vt * (u_j - du_j**2 / 2)
offset = ref.vt * (NA * math.log(1 / ref.f0) + ref.p0) / ref.net
assert abs(offset_num / offset - 1) < 1e-3
end = t / ref.L
mid = end - du_j + du_j * (np.arange(4000) + 0.5) / 4000
f_mean = float(np.mean(1 / (1 + ref.a * np.exp(-s_part.sol(mid)[0]))))
assert f_mean > 0.95 and ref.f0 < 0.15
x99 = brentq(lambda x: s_part.sol(x)[0] - math.log(99 * ref.a), 0, end)
edge99 = (x99 - (end - du_j)) * ref.L
assert Q_part > 3 * q * ref.p0 * t

# First integral of Poisson's equation with a partly drained surface.
def G(u):
    f = 1 / (1 + ref.a * math.exp(-u))
    return ref.net * u - NA * math.log(f) + ref.p0 * math.exp(-u)

s_mid = ref.solve(0.5)
field_term = s_mid.y[1, -1] ** 2 / 2
assert abs((G(s_mid.y[0, -1]) - G(0.5)) / ref.net / field_term - 1) < 1e-6

# Layer just depleted: missing charge and depletion voltage.
us_just = 8.0
s_just = ref.solve(us_just)
missing_num = (s_just.y[2, -1] + s_just.y[3, -1]) * ref.net * ref.L
p_s = ref.p0 * math.exp(-us_just)
missing = math.sqrt(math.pi / 2) * ref.L * p_s * (1 + NA / ref.p1)
assert abs(missing_num / missing - 1) < 0.01   # next order is about p_s/p1
V_layer = q * ref.net * t**2 / (2 * eps)
V_drift = ref.Qfull**2 / (2 * eps * q * ND)
V_dep = V_layer + V_drift
V_just = ref.charge_and_voltage(s_just)[1] - us_just * ref.vt
assert abs(V_just / V_dep - 1) < 1e-3

# Fully depleted layer for several temperatures and acceptor energies.
V_block = 3000.0
table = []
for T, energy in [(233.0, EA), (300.0, EA), (448.0, EA), (300.0, 0.22)]:
    lay = Layer(T, energy)
    us, s = lay.at_voltage(V_block)
    Q, _ = lay.charge_and_voltage(s)
    assert abs(Q / lay.Qfull - 1) < 1e-6
    table.append((T, energy, lay.f0, Q, us * lay.vt))
assert table[2][2] > 5 * table[0][2]

# Layer overdosed to make up for the neutral hole fraction.
boost = ref.net / ref.p0
over = Layer(NA=ND + ref.net * boost)
V_crit = eps * E_crit**2 / (2 * q * ND)
us_over, s_over = over.at_voltage(V_crit)
Q_over, _ = over.charge_and_voltage(s_over)
assert us_over < 1e-3 and Q_over / over.Qfull < 0.2
assert abs(Q_over / eps / E_crit - 1) < 0.01

# Relaxation of one acceptor: one ionized and four neutral states.
sigma = 1e-18
def speed(T):
    return math.sqrt(8 * kB * T / (math.pi * mass_h))

capture = sigma * speed(T0)
p_new = 0.5 * ref.p1
neutral_weight = p_new / ref.Nv * math.exp(EA / ref.vt)
M = np.zeros((5, 5))
for j in range(1, 5):
    M[j, 0] = capture * p_new / 4
    M[0, j] = M[j, 0] / neutral_weight
M -= np.diag(M.sum(axis=0))
start = np.array([ref.f0] + [(1 - ref.f0) / 4] * 4)
time = 0.7 / (capture * ref.p1)
f_master = (expm(M * time) @ start)[0]
f_end = 1 / (1 + p_new / ref.p1)
f_law = f_end + (ref.f0 - f_end) * math.exp(-capture * (ref.p1 + p_new) * time)
assert abs(f_master - f_law) < 1e-9
tau300 = 1 / (capture * ref.p1)
tau233 = 1 / (sigma * speed(233.0) * Layer(233.0).p1)

# Effects outside the model.
E_peak = ref.Qfull / eps
assert E_peak < E_crit
# v_hole is a high-field speed: it needs a kilovolt or more along the layer.
# A surface potential of about 29 V over this width drives holes at only about
# 1e5 cm/s, and the mean neutral share at 300 K is then about 0.9 %.
J_leak, width, v_hole = 10.0, 200e-6, 5e4
p_leak = J_leak * width / t / (q * v_hole)
fill_leak = p_leak / (ref.p1 + p_leak)
assert fill_leak < 1e-3
n1 = Nc * ref.Nv * math.exp(-gap / ref.vt) / ref.p1
lowering = math.sqrt(q * E_peak / (math.pi * eps))
m_tun = 0.3 * m0
wkb = 4 * math.sqrt(2 * m_tun) * (gap * q) ** 1.5 / (3 * q * hbar * E_peak)
V_bi = gap - ref.vt * (math.log(ref.Nv / ref.p0) + math.log(Nc / ND))

print("Inputs (rough typical): T = %.0f K, relative permittivity = %.1f"
      % (T0, eps / sc.epsilon_0))
show("Active acceptor density", NA * 1e-6, "cm^-3")
show("Donor density, layer and drift region", ND * 1e-6, "cm^-3")
show("Layer thickness", t * 1e9, "nm")
show("Acceptor energy", EA, "eV")
show("Hole density-of-states mass", mass_h / m0, "m0")
show("Thermal voltage kT/q", ref.vt * 1e3, "mV")
show("Valence-band density Nv", ref.Nv * 1e-6, "cm^-3")
show("Half-ionization hole density p1", ref.p1 * 1e-6, "cm^-3")
show("Neutral hole density p0", ref.p0 * 1e-6, "cm^-3")
show("Neutral ionized fraction f0", ref.f0 * 100, "%")
show("Band bending for 99 % ionization", phi99, "V")
show("Net acceptor dose", ref.net * t * 1e-4, "cm^-2")
show("Full net charge", ref.Qfull * 100, "uC/cm2")
show("Frozen-ionization charge q*p0*t", q * ref.p0 * t * 100, "uC/cm2")
show("Length L", ref.L * 1e9, "nm")
print(f"Partly depleted layer, V = {V_part:.0f} V:")
show("  charge", Q_part * 100, "uC/cm2")
show("  depleted thickness Q/(q*net)", du_j * ref.L * 1e9, "nm")
show("  mean ionized fraction there", f_mean * 100, "%")
show("  99 % point inside nominal edge by", edge99 * 1e9, "nm")
show("  voltage offset, Poisson solution", offset_num * 1e3, "mV")
show("  voltage offset, formula", offset * 1e3, "mV")
print(f"Just depleted layer, surface potential {us_just*ref.vt:.3f} V:")
show("  missing sheet density, Poisson", missing_num * 1e-4, "cm^-2")
show("  missing sheet density, formula", missing * 1e-4, "cm^-2")
show("Depletion voltage, layer part", V_layer, "V")
show("Depletion voltage, drift part", V_drift, "V", ".1f")
show("Depletion voltage, total", V_dep, "V", ".1f")
print(f"Fully depleted layer, V = {V_block:.0f} V:")
for T, energy, f0, Q, phi_s in table:
    print(f"  {T:.0f} K, EA {energy:.2f} eV: f0 {f0*100:.2f} %, "
          f"Q {Q*100:.4f} uC/cm2, surface {phi_s:.2f} V")
show("Peak field at full depletion", E_peak * 1e-8, "MV/cm")
show("Critical field (rough)", E_crit * 1e-8, "MV/cm")
show("Drift depletion width", ref.Qfull / (q * ND) * 1e6, "um")
show("Overdose factor net/p0", boost)
show("  field needed to deplete it", over.Qfull / eps * 1e-8, "MV/cm")
show("  V at critical field", V_crit, "V", ".0f")
show("  depleted share at that V", Q_over / over.Qfull * 100, "%")
print("Zero-field emission time, cross-section %.0e cm2 (rough): %.3g ns at 300 K, "
      "%.3g ns at 233 K" % (sigma * 1e4, tau300 * 1e9, tau233 * 1e9))
show("Built-in potential (rough)", V_bi, "V", ".2f")
show("Hole degeneracy shift of p0", (p_fd / ref.p0 - 1) * 100, "%", ".2g")
print("Leakage %.0f mA/cm2 gathered over %.0f um, high-field hole speed %.0e cm/s:"
      % (J_leak * 0.1, width * 1e6, v_hole * 100))
show("  mean neutral acceptor share at that speed", fill_leak * 100, "%", ".2g")
show("log10 electron/hole emission ratio", math.log10(n1 / ref.p1), "", ".0f")
show("Barrier lowering at peak field", lowering, "eV", ".2f")
print("Interband tunnelling exponent, mass %.1f m0: %.0f" % (m_tun / m0, wkb))
show("Charge lost if 10 % of NA compensated", 0.1 * q * NA * t * 100, "uC/cm2")
show("Oxide charge of 1e12 cm^-2", q * 1e16 * 100, "uC/cm2")
print("all assertions hold")
```

Printed output:

```
Inputs (rough typical): T = 300 K, relative permittivity = 10.0
Active acceptor density: 2e+17 cm^-3
Donor density, layer and drift region: 3e+15 cm^-3
Layer thickness: 500 nm
Acceptor energy: 0.2 eV
Hole density-of-states mass: 1 m0
Thermal voltage kT/q: 25.85 mV
Valence-band density Nv: 2.509e+19 cm^-3
Half-ionization hole density p1: 2.739e+15 cm^-3
Neutral hole density p0: 2.054e+16 cm^-3
Neutral ionized fraction f0: 11.77 %
Band bending for 99 % ionization: 0.1709 V
Net acceptor dose: 9.85e+12 cm^-2
Full net charge: 1.578 uC/cm2
Frozen-ionization charge q*p0*t: 0.1645 uC/cm2
Length L: 8.516 nm
Partly depleted layer, V = 1000 V:
  charge: 0.9156 uC/cm2
  depleted thickness Q/(q*net): 290.1 nm
  mean ionized fraction there: 97.84 %
  99 % point inside nominal edge by: 25.07 nm
  voltage offset, Poisson solution: 58.85 mV
  voltage offset, formula: 58.85 mV
Just depleted layer, surface potential 0.207 V:
  missing sheet density, Poisson: 5.438e+08 cm^-2
  missing sheet density, formula: 5.442e+08 cm^-2
Depletion voltage, layer part: 44.56 V
Depletion voltage, drift part: 2926.1 V
Depletion voltage, total: 2970.6 V
Fully depleted layer, V = 3000 V:
  233 K, EA 0.20 eV: f0 3.96 %, Q 1.5781 uC/cm2, surface 29.38 V
  300 K, EA 0.20 eV: f0 11.77 %, Q 1.5781 uC/cm2, surface 29.38 V
  448 K, EA 0.20 eV: f0 43.43 %, Q 1.5781 uC/cm2, surface 29.38 V
  300 K, EA 0.22 eV: f0 8.40 %, Q 1.5781 uC/cm2, surface 29.38 V
Peak field at full depletion: 1.782 MV/cm
Critical field (rough): 2.2 MV/cm
Drift depletion width: 32.83 um
Overdose factor net/p0: 9.592
  field needed to deplete it: 17.1 MV/cm
  V at critical field: 4458 V
  depleted share at that V: 12.86 %
Zero-field emission time, cross-section 1e-14 cm2 (rough): 3.39 ns at 300 K, 52 ns at 233 K
Built-in potential (rough): 2.85 V
Hole degeneracy shift of p0: -0.015 %
Leakage 1 mA/cm2 gathered over 200 um, high-field hole speed 5e+06 cm/s:
  mean neutral acceptor share at that speed: 0.018 %
log10 electron/hole emission ratio: -47
Barrier lowering at peak field: 0.32 eV
Interband tunnelling exponent, mass 0.3 m0: 124
Charge lost if 10 % of NA compensated: 0.1602 uC/cm2
Oxide charge of 1e12 cm^-2: 0.1602 uC/cm2
all assertions hold
```
